Doping a 1200 V 4H-SiC Drift Layer with a Doping-Dependent Critical Field

**Definitions and conventions**

A heavily doped p layer meets a uniformly doped n layer of 4H-SiC at the plane x = 0. The n layer occupies x > 0 and has donor density N. The acceptor density on the other side is so much larger than N that the voltage dropped there is neglected. V denotes the total voltage across the junction, including the built-in part. In the non-punch-through design considered here, the depletion region, of width W, ends inside the n layer at breakdown.

The algebra is in atomic units, where ħ, the electron mass, the elementary charge and 4πε₀ are all 1. Numerical values are in V, MV/cm, µm and cm⁻³. The relative permittivity along the c axis is κ = 10.0, a rough value, and the field is taken along that axis.

Breakdown is declared when the peak field reaches a critical field E_c. Konstantinov's empirical law for it is

E_c(N) = E₀/(1 − u/4), u = log₁₀(N/N₀),

with E₀ = 2.49 MV/cm and N₀ = 10¹⁶ cm⁻³. The simpler alternative is a constant critical field F = 2.5 MV/cm. Errors of the constant are given relative to the design that follows from the law, unless another reference is named. They are therefore differences between two models, not between a model and a measured diode.

**The constant-field design**

In reverse bias the field points from the donors towards the p side, in the direction of −x. Let E(x) be its magnitude, so that its x component is −E. The depleted donors have charge density +N, and Poisson's equation reads

d(−E)/dx = 4πN/κ, so dE/dx = −4πN/κ.

The field vanishes at the edge of the depletion region, E(W) = 0. Integration gives a triangle,

E(x) = 4πN(W − x)/κ,

with peak E_p = 4πNW/κ at the junction. The voltage is the area of the triangle:

V = E_p W/2.

Substituting W = κE_p/(4πN) gives

V = κE_p²/(8πN). (1)

If E_p = F at breakdown, whatever the doping, (1) can be solved at once:

N_F = κF²/(8πV), W_F = 2V/F.

For the numbers it helps to define the reference voltage V₀ = κE₀²/(8πN₀), the breakdown voltage of a layer doped at N₀. In SI units it is κε₀E₀²/(2eN₀), which equals 1713.2 V. Then

N_F = N₀(V₀/V)(F/E₀)² = 10¹⁶ × 1.4277 × (2.5/2.49)² = 1.439 × 10¹⁶ cm⁻³

for V = 1200 V, and W_F = 2 × 1200 V/(2.5 MV/cm) = 9.60 µm.

**What goes wrong**

This design contradicts the law. At N_F, u = log₁₀(1.4392) = 0.158, and the critical field is

E_c(N_F) = 2.49/(1 − 0.0395) = 2.592 MV/cm.

When the layer stands at 1200 V its peak field is 2.5 MV/cm, which is not yet critical. By (1), at fixed doping the voltage grows as the square of the peak field, so breakdown comes at

1200 V × (2.592/2.5)² = 1290 V.

That figure requires a layer thick enough for the wider depletion region. If the layer has thickness W_F, the depletion region reaches its far side at 1200 V, and the field profile becomes a trapezoid. Its area is the peak field times W_F, less the triangle cut off by the slope:

V = E_p W_F − 2πN_F W_F²/κ = W_F(E_p − F/2),

where 4πN_F W_F/κ = F was used. With E_p = E_c(N_F) this gives 1289 V. In units of 1200 V, and with r = E_p/F, the thick layer holds r² and the thin one 2r − 1. They differ by (r − 1)², which is small because r is close to 1. This estimate assumes that the critical field is unchanged by such slight punch-through.

The design is therefore safe within this model, but it overshoots the target and pays for this in resistance. A more heavily doped and thinner layer would hold 1200 V with less resistance.

**Putting the doping on both sides**

The consistent condition is (1) with E_p = E_c(N):

V = κE_c(N)²/(8πN). (2)

The unknown now appears on both sides. A natural repair is to insert the latest doping into the critical field and repeat:

N_(k+1) = κE_c(N_k)²/(8πV).

Its convergence depends on how strongly E_c responds to N. Since ln E_c = ln E₀ − ln(1 − u/4) and du/d ln N = 1/ln 10, the logarithmic slope is

s = d ln E_c/d ln N = 1/[4 ln 10 (1 − u/4)].

The update contains E_c squared, so a small relative error in N_k is multiplied by 2s in each pass. Near the 1200 V solution found below, s = 0.114 and the factor is 0.23. Substitution works there, gaining rather more than half a decimal digit per pass.

It also shows where trouble can arise. The factor 2s exceeds 1 when 1 − u/4 < 1/(2 ln 10) = 0.217. To see what this means, write the right side of (2) as a function of u:

ln V(u) = ln V₀ − u ln 10 − 2 ln(1 − u/4).

The second term comes from 1/N and the third from E_c². Differentiating,

d ln V/du = −ln 10 + 1/[2(1 − u/4)].

This is negative at small u, but the last term diverges at u = 4, where the law has a pole. The slope vanishes at

1 − u/4 = 1/(2 ln 10), u = 4 − 2/ln 10 = 3.131,

that is, at N = 1.35 × 10¹⁹ cm⁻³. There V(N) has a minimum of 26.8 V, and beyond it the formula makes the breakdown voltage rise with doping. Every target above 26.8 V thus has two roots below the pole.

For 1200 V the upper root is N = 8.9 × 10¹⁹ cm⁻³. There u = 3.949, and the law gives a critical field of 2.49/0.0127, close to 200 MV/cm. This root comes from extending an empirical fit to its pole, and it must be rejected. A root finder given a bracket that reaches almost to 10²⁰ cm⁻³ may see a positive mismatch at both ends and report no root, or, with another lower end, return the false one. The bracket must end below the minimum.

**A Newton scheme that stays on the right branch**

Taking the logarithm of (2) turns the steep 1/N dependence into a nearly straight line. For a target V define

g(u) = ln(V₀/V) − u ln 10 − 2 ln(1 − u/4).

The wanted root is the lower zero u* of g. The derivatives are

g′ = −ln 10 + 1/[2(1 − u/4)],
g″ = 1/[8(1 − u/4)²] > 0.

A positive second derivative means that g is convex and lies above each of its tangents. Newton's method replaces g by its tangent at u_k and moves to the zero of that tangent:

u_(k+1) = u_k − g(u_k)/g′(u_k).

Suppose u_k lies to the left of u*, where g > 0 and g′ < 0. The step goes to the right. At u* the tangent lies at or below g(u*) = 0, and since it slopes downwards, its zero cannot lie beyond u*. The step therefore cannot pass u*. The iterates rise monotonically towards the root.

Suppose instead that u_k lies to the right of u* but before the minimum. Then g < 0 and g′ < 0, and the step goes left. At the new point the tangent is zero, so g ≥ 0 there. To the left of u_k this is possible only at u* or to the left of it, so the new point lies there. From there the first case applies.

A suitable start is the doping for the constant field E₀,

u₀ = log₁₀(V₀/V).

The first two terms of g then cancel, leaving g(u₀) = −2 ln(1 − u₀/4). For V < V₀ this is positive and the start is to the left of the root; for V > V₀ it is negative and the start is to the right. For any target above 26.8 V, u₀ is less than log₁₀(1713/26.8) = 1.81, well before the minimum at 3.131. The scheme therefore reaches the lower root without a bracket.

For 1200 V the first step is

u₀ = log₁₀(1.42766) = 0.15463,
g(u₀) = −2 ln(0.96134) = 0.07885,
g′(u₀) = −2.3026 + 0.5201 = −1.7825,
u₁ = 0.15463 + 0.07885/1.7825 = 0.19886.

In units of 10¹⁶ cm⁻³ the successive dopings are 1.42766, 1.58074 and 1.58101, and the next step changes none of these digits. So many digits show the convergence; the physical model does not deserve them.

Equation (2) also has a closed solution, which separates the roots explicitly. Put y = 1 − u/4, so that N/N₀ = 10^(4−4y). Then (2) becomes

V = V₀ 10^(4y−4)/y².

Multiplying by y²/V and taking the positive square root gives

y = (1/100)√(V₀/V) 10^(2y).

With c = 2 ln 10, 10^(2y) = e^(cy). Multiplication by −c e^(−cy) leads to

(−cy)e^(−cy) = −(c/100)√(V₀/V).

The Lambert function Λ is defined by Λ(z)e^(Λ(z)) = z, so

y = −Λ(−(c/100)√(V₀/V))/c.

For a small negative argument Λ has two real values, one below −1 and one above. The lower root has y > 1/c, hence −cy < −1, and belongs to the branch usually labelled −1. The other branch gives the false root. For 1200 V the argument is −0.0550, and the physical branch gives y = 0.9503 and again N = 1.581 × 10¹⁶ cm⁻³.

**The design and the size of the error**

The consistent 1200 V layer has

N = 1.58 × 10¹⁶ cm⁻³,
E_c = 2.49/0.9503 = 2.62 MV/cm,
W = 2 × 1200 V/(2.62 MV/cm) = 9.16 µm.

At the same target voltage, (1) gives N_F/N = (F/E_c)², and V = E_pW/2 gives W_F/W = E_c/F, with E_c taken at the consistent doping. The constant field makes the doping 9.0 % too low and the layer 4.8 % too thick.

Both errors raise the drift resistance. For a unit area, with mobility μ and fully ionized donors, the resistance of the layer is R = W/(μN). Inserting W = 2V/E_p and N = κE_p²/(8πV),

R = (2V/E_p) × 8πV/(μκE_p²) = 16πV²/(μκE_p³).

With the rough mobility 900 cm²/Vs held fixed for both designs, R is 0.402 mΩ cm² for the consistent layer and 0.463 mΩ cm² for the constant-field layer. The excess is (2.620/2.5)³ − 1 = 15 %. A field error of just under 5 % has been roughly tripled by the cube.

**Other voltage classes**

The sign of the error is not general. The constant agrees with the law where E_c(N) = F, or

1 − u/4 = E₀/F = 0.996, u = 0.016, N = 1.04 × 10¹⁶ cm⁻³.

Equation (1) puts this doping at 1665 V. Lower voltages need higher doping, where E_c > F, so the constant gives too little doping. Higher voltages need lower doping, where E_c < F, so it gives too much, and by the law the layer breaks down early. Where this change of sign falls depends on the model for E_c, as the avalanche estimate further below shows. The dopings below are in 10¹⁶ cm⁻³; the last column is the breakdown voltage that the law assigns to a thick layer doped at N_F.

| Target, V | N | N_F | Error in N | Breakdown, V |
|---|---|---|---|---|
| 600 | 3.94 | 2.88 | −27 % | 760 |
| 1200 | 1.58 | 1.44 | −9 % | 1290 |
| 1700 | 1.01 | 1.02 | +0.6 % | 1692 |
| 3300 | 0.437 | 0.523 | +20 % | 2858 |
| 6500 | 0.189 | 0.266 | +41 % | 4928 |

At 600 V the cost is resistance: R is too large by the factor (N/N_F)^(3/2) = 1.60 at equal mobility. At 6500 V the layer misses its target by about a quarter.

The trend follows from a local power law. Over a modest range of doping, E_c is proportional to N^s. Equation (2) then gives V ∝ N^(2s−1), or

N ∝ V^(−1/(1−2s)), whereas N_F ∝ V⁻¹.

With s = 0.114 the first exponent is −1.30. The law's design line is steeper than the constant-field line, so the two cross. Also, E_c ∝ V^(−s/(1−2s)), and R ∝ V²/E_c³ gives R ∝ V^(2+3s/(1−2s)), or V^2.44 near 1200 V at fixed mobility. For s → 0 this returns to the V² of a constant critical field.

**Why the critical field rises with doping**

The critical field stands in for an avalanche condition. Let α_n and α_p be the numbers of pairs created per unit length by an electron and by a hole. Electrons drift towards +x and holes towards −x. In steady state the magnitudes of their currents obey

dJ_n/dx = α_n J_n + α_p J_p, J_n + J_p = J,

with J constant. Eliminating J_p,

dJ_n/dx − (α_n − α_p)J_n = α_p J.

Multiply by P(x) = exp[−∫₀ˣ(α_n − α_p)dx′], which makes the left side d(J_nP)/dx. Let electrons enter at x = 0 and be multiplied by M, so that J_n(0) = J/M; no holes enter at W, so J_n(W) = J. Integration gives

P(W) − 1/M = ∫₀ᵂ α_p P dx.

From the definition of P, P(W) = 1 − ∫₀ᵂ(α_n − α_p)P dx. Substitution leaves

1 − 1/M = ∫₀ᵂ α_n P dx.

Breakdown, M → ∞, requires this integral to equal 1.

In the triangular field, a field interval dE occupies a length κ dE/(4πN). Raising N at fixed peak field shortens the path in every field interval. If α_p > α_n, as in the coefficients used here, both α_n dx and the exponent in P contribute less, and the integral falls. The peak field must rise to restore it.

To give this a scale, take α = a exp(−b/E) with rough values of the size of published fits for the c axis: a = 3.4 × 10⁸ cm⁻¹ and b = 25 MV/cm for holes, 1.8 × 10⁸ cm⁻¹ and 33 MV/cm for electrons. Trapezoidal integration and a bracketing root search give critical fields of 2.25, 2.69 and 3.33 MV/cm at 10¹⁵, 10¹⁶ and 10¹⁷ cm⁻³. The law gives 1.99, 2.49 and 3.32 MV/cm. The rise is common to both, but the values differ by up to 13 % of the law's value.

For 1200 V the avalanche integral asks for N = 1.86 × 10¹⁶ cm⁻³, which is 17 % above the law's answer. This difference is larger than the 9 % error of the constant field. The root of (2) can be computed to any precision, but the choice of ionization data limits what it says about a diode. The voltage at which the constant changes from safe to unsafe moves too. With these coefficients the critical field falls to 2.5 MV/cm only at about 4.1 × 10¹⁵ cm⁻³, so the crossing lies near 4.2 kV instead of 1665 V. The constant-field layers for 1700 and 3300 V then break down at about 1980 and 3440 V, above their targets, and the 6500 V layer falls short by about 6 % instead of a quarter. The sign of the error between 1.7 and 4.2 kV is thus not fixed by these two models.

**Beside a real 1200 V device**

Drift layers for this class are roughly 10 µm thick and doped near 10¹⁶ cm⁻³, so the example has realistic dimensions. It is not the least resistive choice, however. Cutting a thin slice off the far side of the layer, where the field is weak, costs voltage only in second order of the slice's thickness but saves resistance in first order, if the critical field stays the same. A punch-through design uses this. With the law's critical field and the same mobility, the least resistance for 1200 V is about 0.35 mΩ cm², reached near 1.45 × 10¹⁶ cm⁻³ and 7.4 µm. That doping is close to N_F, but N_F belongs to the non-punch-through design. With the constant field F, the least resistive punch-through layer has the doping 8N_F/9, or 1.28 × 10¹⁶ cm⁻³, so the constant gives too little doping in this design too. One assumption that matters is the plane junction. A real device ends at an edge where the field is crowded. If its termination reaches 85 % of the plane-junction voltage, a rough figure, the layer designed above breaks down at 1020 V. The plane target must be raised to 1412 V, and the doping falls by 19 % to 1.28 × 10¹⁶ cm⁻³. The accidental margin of the constant-field layer does not cover this: 0.85 × 1290 V is 1097 V. Doping tolerance also needs its own margin, since 10 % too much doping lowers the plane breakdown from 1200 to 1115 V.

Smaller corrections come from the permittivity and the built-in voltage. With κ lowered to 9.7, a rough value for fields across the c axis, and the law for E_c left unchanged, the doping falls by 3.9 %. This shows only the sensitivity to κ: a layer with its field across the c axis also needs its own critical field, because the ionization coefficients depend on direction. The built-in voltage is below the gap divided by the elementary charge, about 3.3 V or 0.27 % of V. Band-to-band tunnelling is suppressed by exp(−B), with B = 4√(2m)G^(3/2)/(3E_c) for gap G and tunnelling mass m. For G = 3.26 eV and m = 0.3, B is 84. This form assumes a triangular barrier; a two-band barrier with the same mass and gap gives about 50. Either way tunnelling is negligible here. At the false root B would be about 1, and an avalanche criterion would have lost its meaning.

Temperature matters more for resistance than for blocking. At 450 K, a mobility falling as T^(−2.4) multiplies R by 2.65 if the ionized fraction of the donors is unchanged; fuller ionization on heating makes the rise somewhat smaller. For breakdown, a simple phonon scaling multiplies both a and b by γ = tanh(ħω/2kT₀)/tanh(ħω/2kT), with T₀ = 300 K and k Boltzmann's constant. At fixed doping it raises the breakdown voltage by 2.3 % for ħω = 0.19 eV, an effective fitting value, and by 12.5 % for 0.12 eV, nearer to an actual phonon energy. The rise is thus poorly fixed by this scaling.

At 300 K some donors are neutral in the conducting layer. With equal shares of donors at 0.06 and 0.12 eV, a level degeneracy of 2 and a conduction-band density of states of 1.7 × 10¹⁹ cm⁻³, charge neutrality gives 92 % ionization. This raises R by about 9 %. It does not alter the blocking design as long as the donors in the depletion region have had time to release their electrons.
